**Walk-on-spheres and Fourier values of the drain coupling**

The program computes the drain coupling $u$ in a charge-free rectangle of length $L$ and height $H$, as the probability that Brownian motion first exits through the drain; $p$ is its value at the centre. For $L=20$ nm and $H=12$ nm the Fourier series gives $p=0.09223$, and one million walks give $0.09262\pm0.00019$ after averaging drain and source hits. The drain-only estimate, $0.09316\pm0.00029$, lies 3.2 standard errors above the series, inside the asserted limit of four. The program asserts agreement of the series with finite differences and with the walks, including an off-centre start and a square. It also asserts the pointwise bounds on the stopping error, its linear dependence on shell thickness, and the logarithmic growth of the number of jumps. A further assertion confirms that the barrier top responds to drain voltage with the coupling at its own position, 57 mV/V at 0.60 V drain bias. With explicit oxide layers and a potential that falls linearly across the oxide ends, the centre coupling is 0.0656. Both the layered permittivity and the changed end condition contribute to this drop.

## Numerical verification

```python
# RESULT UNDER TEST: in a charge-free rectangle 0<x<L, 0<y<H the drain coupling
# d(phi)/d(V_drain) is the probability that Brownian motion first exits at x=L.
# At the centre it is p = sum_{n odd} (-1)^((n-1)/2) 2/(n pi cosh(n pi L/(2H))).
# Source: x=0; drain: x=L; gates: y=0 and y=H. Lengths are in nm unless noted.
# shell = distance from an edge at which a walk stops; u = drain-hit probability.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

rng = np.random.default_rng(12345)
L, t_si, t_ox = 20.0, 6.0, 1.0
k_si, k_ox = 11.7, 3.9
H = t_si + 2 * t_ox * k_si / k_ox


def fourier_drain(length, height, x, y, terms=400):
    n = np.arange(1, 2 * terms, 2)
    a = n * np.pi / height
    ratio = np.exp(-a * (length - x)) * (1 - np.exp(-2 * a * x))
    ratio /= 1 - np.exp(-2 * a * length)
    return np.sum(4 / (np.pi * n) * np.sin(a * y) * ratio)


def image_drain(x, y, length=L, height=H):
    s = np.sin(np.pi * y / height)
    total = 0.0
    for k in range(3):
        near = np.sinh(np.pi * (length - x + 2 * k * length) / height)
        far = np.sinh(np.pi * (length + x + 2 * k * length) / height)
        total = total + np.arctan2(s, near) - np.arctan2(s, far)
    return 2 / np.pi * total


def walk(length, height, start, shell, count):
    end_x, end_y = np.empty(count), np.empty(count)
    steps = np.zeros(count, dtype=int)
    ids = np.arange(count)
    x, y = np.full(count, start[0]), np.full(count, start[1])
    turn = 0
    while ids.size:
        r = np.minimum(np.minimum(x, length - x), np.minimum(y, height - y))
        done = r <= shell
        end_x[ids[done]], end_y[ids[done]] = x[done], y[done]
        steps[ids[done]] = turn
        go = ~done
        ids, r = ids[go], r[go]
        angle = rng.uniform(0, 2 * np.pi, ids.size)
        x = x[go] + r * np.cos(angle)
        y = y[go] + r * np.sin(angle)
        turn += 1
    end_x = np.clip(end_x, 0, length)
    end_y = np.clip(end_y, 0, height)
    gaps = np.array([end_x, length - end_x, end_y, height - end_y])
    return end_x, end_y, np.argmin(gaps, axis=0), steps


def grid_potential(length, row_eps, step, drain_profile):
    # five-point flux balance; row_eps holds the permittivity of each cell row
    nx = round(length / step)
    across = row_eps[:-1] + row_eps[1:]
    link = -row_eps[1:-1]
    vertical = diags([across, link, link], [0, 1, -1])
    ones = np.ones(nx - 1)
    horizontal = diags([2 * ones, -ones[1:], -ones[1:]], [0, 1, -1])
    matrix = kron(identity(nx - 1), vertical)
    matrix = matrix + kron(horizontal, diags([across / 2], [0]))
    rhs = np.zeros((nx - 1, len(across)))
    rhs[-1] = across / 2 * drain_profile
    return spsolve(matrix.tocsc(), rhs.ravel()).reshape(rhs.shape)


# --- Fourier series against a finite-difference solution and the sum rule
p = fourier_drain(L, H, L / 2, H / 2)
grid_values = []
for step in (0.5, 0.25):
    rows = round(H / step)
    sol = grid_potential(L, np.ones(rows), step, np.ones(rows - 1))
    grid_values.append(sol[round(L / 2 / step) - 1, round(H / 2 / step) - 1])
order_ratio = (grid_values[0] - p) / (grid_values[1] - p)
assert abs(grid_values[1] - p) < 1e-3 * p
assert 3.5 < order_ratio < 4.5
off_grid = sol[round(15 / step) - 1, round(3 / step) - 1]
assert abs(off_grid - image_drain(15.0, 3.0)) < 2e-3
for point in ((10.0, 6.0), (15.0, 3.0), (19.0, 1.0)):
    assert abs(fourier_drain(L, H, *point) - image_drain(*point)) < 1e-10
one_gate = fourier_drain(H, L, H / 2, L / 2)
assert abs(2 * p + 2 * one_gate - 1) < 1e-10
n_odd = np.array([1, 3, 5])
terms = np.array([1, -1, 1]) * 2 / (np.pi * n_odd)
terms = terms / np.cosh(n_odd * np.pi * L / (2 * H))
assert abs(terms.sum() - p) < 1e-6

# --- main walk-on-spheres run from the centre
count, shell = 1_000_000, 1e-3
ex, ey, edge, steps = walk(L, H, (L / 2, H / 2), shell, count)
drain, source = edge == 1, edge == 0
raw = drain.mean()
raw_error = np.sqrt(p * (1 - p) / count)
score = (drain.astype(float) + source) / 2
symmetric = score.mean()
sym_error = np.sqrt(p * (1 - 2 * p) / (2 * count))
u_stop = image_drain(ex, ey)
defect = drain - u_stop
assert abs(raw - p) < 4 * raw_error
assert abs(symmetric - p) < 4 * sym_error
assert abs(u_stop.mean() - p) < 4 * u_stop.std() / np.sqrt(count)
assert np.abs(defect).mean() < sym_error
batch_error = score.reshape(100, -1).mean(axis=1).std(ddof=1) / 10
assert abs(batch_error / sym_error - 1) < 0.3


def density(y):
    n = np.arange(1, 40, 2)
    wave = np.sin(n * np.pi / 2) * np.sin(n * np.pi * y / H)
    return np.sum(wave / np.cosh(n * np.pi * L / (2 * H))) / H


outer = 2 * quad(density, 0, H / 4)[0]
corner_gap = np.minimum(ey, H - ey)
outer_walk = np.mean(drain & (corner_gap < H / 4))
assert abs(outer_walk - outer) < 4 * np.sqrt(outer / count)
corner_ratio = np.sum(drain & (corner_gap < 1.0))
corner_ratio = corner_ratio / np.sum(drain & (corner_gap < 0.5))
assert abs(corner_ratio - 4) < 0.8

# --- other starting point and other shape
off_walk = (walk(L, H, (14.0, 4.0), shell, 200_000)[2] == 1).mean()
off_exact = fourier_drain(L, H, 14.0, 4.0)
assert abs(off_walk - off_exact) < 4 * np.sqrt(off_exact / 200_000)
square_walk = (walk(1.0, 1.0, (0.5, 0.5), 1e-4, 200_000)[2] == 1).mean()
assert abs(square_walk - 0.25) < 4 * np.sqrt(0.1875 / 200_000)
assert abs(fourier_drain(1.0, 1.0, 0.5, 0.5) - 0.25) < 1e-12

# --- stopping bias: pointwise bounds and linear law
mean_defect, signed_defect, signed_error = [], [], []
for thick in (0.1, 0.05):
    sx, sy, hit, _ = walk(L, H, (L / 2, H / 2), thick, 300_000)
    u_end = image_drain(sx, sy)
    diff = (hit == 1) - u_end
    gap = L - sx
    side = np.arctan2(gap, sy) + np.arctan2(gap, H - sy)
    drain_bound = 2 / np.pi * side + gap / L
    gate_gap = np.minimum(sy, H - sy)
    gate_bound = 2 / np.pi * np.arctan2(gate_gap, gap)
    bound = np.where(hit == 1, drain_bound, gate_bound)
    bound = np.where(hit == 0, sx / L, bound)
    assert np.all(np.abs(diff) <= bound + 1e-12)
    mean_defect.append(np.abs(diff).mean())
    signed_defect.append(diff.mean())
    signed_error.append(diff.std() / np.sqrt(diff.size))
defect_ratio = mean_defect[0] / mean_defect[1]
assert abs(defect_ratio - 2) < 0.2

# --- growth of the number of steps
steps_thick = walk(L, H, (L / 2, H / 2), 1e-2, 200_000)[3].mean()
steps_thin = walk(L, H, (L / 2, H / 2), 1e-4, 200_000)[3].mean()
growth = np.log(100) / np.log(2)
log_mean = quad(lambda a: np.log(1 + np.cos(a)), 0, np.pi)[0] / np.pi
assert abs(log_mean + np.log(2)) < 1e-6
assert abs(steps_thin - steps_thick - growth) < 0.15

# --- barrier top along the midline; gate potential is the zero of potential
v_source, v_low, v_high = 0.40, 0.05, 0.60


def midline(x, v_drain):
    from_source = v_source * image_drain(L - x, H / 2)
    return from_source + (v_source + v_drain) * image_drain(x, H / 2)


def barrier(v_drain):
    best = minimize_scalar(midline, bounds=(2, 18), args=(v_drain,),
                           method="bounded", options={"xatol": 1e-8})
    return best.x, best.fun


x_low, phi_low = barrier(v_low)
x_top, phi_top = barrier(v_high)
top_coupling = image_drain(x_top, H / 2)
slope = (barrier(v_high + 1e-3)[1] - barrier(v_high - 1e-3)[1]) / 2e-3
assert abs(slope - top_coupling) < 1e-5
mean_lowering = (phi_top - phi_low) / (v_high - v_low)
assert x_top < L / 2 and mean_lowering < p
height_eV = v_source - phi_top

# --- explicit oxide layers
layered = []
for step in (0.25, 0.125):
    rows = round((t_si + 2 * t_ox) / step)
    mid_y = (np.arange(rows) + 0.5) * step
    in_si = (mid_y > t_ox) & (mid_y < t_ox + t_si)
    row_eps = np.where(in_si, k_si, k_ox)
    node = np.arange(1, rows) * step
    depth = np.minimum(node, t_si + 2 * t_ox - node)
    sol = grid_potential(L, row_eps, step, np.minimum(1, depth / t_ox))
    layered.append(sol[round(L / 2 / step) - 1, rows // 2 - 1])
cut = grid_potential(L, row_eps, step, (depth > t_ox - 1e-9).astype(float))
layered_cut = cut[round(L / 2 / step) - 1, rows // 2 - 1]
mode = brentq(lambda k: k_si * np.tan(k * t_si / 2) * np.tan(k * t_ox) - k_ox,
              1e-3, 0.5)
growth_8_4 = sol[round(8 / step) - 1, rows // 2 - 1]
growth_8_4 = growth_8_4 / sol[round(4 / step) - 1, rows // 2 - 1]
mode_grid = np.arccosh(growth_8_4 / 2) / 4
assert abs(mode_grid / mode - 1) < 0.01
assert abs(layered[1] - layered[0]) < 0.01 * layered[1]

# --- other neglected effects, SI where needed; Debye shortening overstates spill
q, temperature = const.e, 300.0
kT = const.k * temperature / q
eps_si = k_si * const.epsilon_0
field = (midline(L, v_high) - midline(L - 1e-3, v_high)) / 1e-3
doping = 1e26
depletion = eps_si * field * 1e9 / (q * doping) * 1e9
p_depleted = fourier_drain(L + depletion, H, (L + depletion) / 2, H / 2)
dos_mass = 1.08 * const.m_e
n_c = 2 * (2 * np.pi * dos_mass * const.k * temperature / const.h**2) ** 1.5
debye = np.sqrt(eps_si * kT / (q * n_c)) * 1e9
short = L - 2 * debye
p_spill = fourier_drain(short, H, short / 2, H / 2)
n_top = n_c * np.exp(-height_eV / kT)
stack = t_si**2 / (8 * k_si) + t_si * t_ox / (2 * k_ox)
charge_shift = q * n_top * stack * 1e-18 / const.epsilon_0


def film_weight(y):
    return 2 / t_si * np.cos(np.pi * (y - H / 2) / t_si) ** 2


p_film = quad(lambda y: film_weight(y) * image_drain(L / 2, y),
              (H - t_si) / 2, (H + t_si) / 2)[0]
d = 0.05
bend = midline(x_top + d, v_high) + midline(x_top - d, v_high) - 2 * phi_top
bend = bend / d**2
mass = 0.19 * const.m_e
quantum = const.hbar * np.sqrt(bend * q * 1e18 / mass) / q
half = quantum / (2 * kT)
tunnel = half / np.sin(half)
tunnel_quad = quad(lambda e: np.exp(-e / kT)
                   / (1 + np.exp(-2 * np.pi * e / quantum)) / kT,
                   -0.8, 0.8, points=[0], limit=300)[0]
assert half < np.pi and abs(tunnel_quad / tunnel - 1) < 1e-5
gap_eV = 1.12
assert v_source + v_high < gap_eV
gate_sum = 1 - 2 * p
swing = np.log(10) * kT / gate_sum * 1e3

print(f"Channel length L: {L:.1f} nm; silicon {t_si:.1f} nm; oxide {t_ox:.1f} nm")
print(f"Relative permittivities Si, oxide: {k_si}, {k_ox}; height H: {H:.1f} nm")
print(f"Fourier terms n=1,3,5: {terms[0]:.7f}, {terms[1]:.7f}, {terms[2]:.7f} V/V")
print(f"Fourier drain coupling at centre: {p:.7f} V/V = {1e3*p:.2f} mV/V")
print(f"Finite differences, mesh 0.5 and 0.25 nm: "
      f"{grid_values[0]:.7f}, {grid_values[1]:.7f} V/V")
print(f"Ratio of these mesh errors: {order_ratio:.3f}")
print(f"Coupling of both gates together: {gate_sum:.6f} V/V")
print(f"Walks: {count}; shell: {shell} nm; mean steps: {steps.mean():.2f}")
print(f"Hits: drain {drain.sum()}, source {source.sum()}, "
      f"gates {np.sum(edge > 1)}")
print(f"Walk estimate, drain only: {raw:.6f} +- {raw_error:.6f} V/V")
print(f"Walk estimate, symmetrized: {symmetric:.6f} +- {sym_error:.6f} V/V")
print(f"Symmetrized deviation / standard error: {(symmetric-p)/sym_error:.2f}")
print(f"Standard error from 100 batches: {batch_error:.6f} V/V")
print(f"Variance reduction by symmetry: {(raw_error/sym_error)**2:.3f}")
print(f"Walks for 1 % error, symmetrized: {(1-2*p)/(2*p*1e-4):.0f}")
print(f"Mean of u at stopped points: {u_stop.mean():.6f} V/V")
print(f"Mean |score-u|, main run: {np.abs(defect).mean():.2e} V/V")
print(f"Mean |score-u|, shells 0.1, 0.05 nm: "
      f"{mean_defect[0]:.3e}, {mean_defect[1]:.3e} V/V; ratio {defect_ratio:.3f}")
print(f"Signed bias, shell 0.1 nm: {signed_defect[0]:.2e} "
      f"+- {signed_error[0]:.1e} V/V")
print(f"Drain hits within H/4 of corners, walk and series: "
      f"{outer_walk:.5f}, {outer:.5f}")
print(f"Drain hits within 1 nm / within 0.5 nm of corners: {corner_ratio:.2f}")
print(f"Mean steps, shells 0.01, 0.0001 nm: {steps_thick:.2f}, {steps_thin:.2f}")
print(f"Step increase, sampled and predicted: "
      f"{steps_thin-steps_thick:.2f}, {growth:.2f}")
print(f"Start (14,4) nm, walk and series: {off_walk:.5f}, {off_exact:.5f} V/V")
print(f"Square, walk from centre: {square_walk:.5f} V/V")
print(f"Source above gate: {v_source:.2f} V; drain biases: {v_low}, {v_high} V")
print(f"Barrier-top positions: {x_low:.3f}, {x_top:.3f} nm")
print(f"Barrier-top potentials: {phi_low:.5f}, {phi_top:.5f} V")
print(f"Barrier coupling at high bias: {1e3*top_coupling:.2f} mV/V")
print(f"Mean barrier lowering per drain volt: {1e3*mean_lowering:.2f} mV/V")
print(f"Barrier height at high bias: {height_eV:.4f} eV")
print(f"Layered coupling, mesh 0.25, 0.125 nm: "
      f"{layered[0]:.6f}, {layered[1]:.6f} V/V")
print(f"Layered mesh shift: {layered[1]-layered[0]:.2e} V/V")
print(f"Layered / effective-rectangle coupling: {layered[1]/p:.3f}")
print(f"Layered, oxide ends at gate potential, not mesh-converged: {layered_cut:.6f} V/V")
print(f"Decay constant: layered equation {mode:.5f}, grid {mode_grid:.5f}, "
      f"rectangle {np.pi/H:.5f} 1/nm")
print(f"Midline field at drain: {10*field:.3f} MV/cm")
print(f"Drain doping: {doping*1e-6:.1e} cm^-3; depletion: {depletion:.2f} nm")
print(f"Coupling at middle of channel lengthened by depletion: {p_depleted:.5f} V/V")
print(f"Band density of states: {n_c*1e-6:.2e} cm^-3; Debye length: {debye:.3f} nm")
print(f"Coupling with L shortened by two Debye lengths: {p_spill:.5f} V/V")
print(f"Electron density at barrier, Fermi level at source band edge: {n_top*1e-6:.2e} cm^-3")
print(f"Potential shift by that density: {charge_shift*1e6:.2f} uV")
print(f"Coupling averaged over lowest film state: {p_film:.5f} V/V")
print(f"Barrier quantum hbar*omega: {quantum*1e3:.2f} meV; kT: {kT*1e3:.2f} meV")
print(f"Current factor from tunnelling, parabolic top: {tunnel:.3f}")
print(f"Largest potential drop: {v_source+v_high:.2f} V; Si gap: {gap_eV} eV")
print(f"Centre swing at 300 K, 360 K: {swing:.2f}, {1.2*swing:.2f} mV/decade")
print("all assertions hold")
```

Printed output:

```
Channel length L: 20.0 nm; silicon 6.0 nm; oxide 1.0 nm
Relative permittivities Si, oxide: 11.7, 3.9; height H: 12.0 nm
Fourier terms n=1,3,5: 0.0923900, -0.0001648, 0.0000005 V/V
Fourier drain coupling at centre: 0.0922257 V/V = 92.23 mV/V
Finite differences, mesh 0.5 and 0.25 nm: 0.0924203, 0.0922746 V/V
Ratio of these mesh errors: 3.986
Coupling of both gates together: 0.815549 V/V
Walks: 1000000; shell: 0.001 nm; mean steps: 12.80
Hits: drain 93164, source 92080, gates 814756
Walk estimate, drain only: 0.093164 +- 0.000289 V/V
Walk estimate, symmetrized: 0.092622 +- 0.000194 V/V
Symmetrized deviation / standard error: 2.04
Standard error from 100 batches: 0.000181 V/V
Variance reduction by symmetry: 2.226
Walks for 1 % error, symmetrized: 44215
Mean of u at stopped points: 0.093169 V/V
Mean |score-u|, main run: 2.19e-05 V/V
Mean |score-u|, shells 0.1, 0.05 nm: 2.177e-03, 1.088e-03 V/V; ratio 2.000
Signed bias, shell 0.1 nm: -5.39e-04 +- 1.3e-05 V/V
Drain hits within H/4 of corners, walk and series: 0.02699, 0.02678
Drain hits within 1 nm / within 0.5 nm of corners: 3.94
Mean steps, shells 0.01, 0.0001 nm: 9.47, 16.14
Step increase, sampled and predicted: 6.68, 6.64
Start (14,4) nm, walk and series: 0.22900, 0.22899 V/V
Square, walk from centre: 0.24832 V/V
Source above gate: 0.40 V; drain biases: 0.05, 0.6 V
Barrier-top positions: 9.770, 8.206 nm
Barrier-top potentials: 0.07825, 0.11628 V
Barrier coupling at high bias: 57.25 mV/V
Mean barrier lowering per drain volt: 69.13 mV/V
Barrier height at high bias: 0.2837 eV
Layered coupling, mesh 0.25, 0.125 nm: 0.065652, 0.065574 V/V
Layered mesh shift: -7.87e-05 V/V
Layered / effective-rectangle coupling: 0.711
Layered, oxide ends at gate potential, not mesh-converged: 0.064120 V/V
Decay constant: layered equation 0.28391, grid 0.28388, rectangle 0.26180 1/nm
Midline field at drain: 1.653 MV/cm
Drain doping: 1.0e+20 cm^-3; depletion: 1.07 nm
Coupling at middle of channel lengthened by depletion: 0.08033 V/V
Band density of states: 2.82e+19 cm^-3; Debye length: 0.770 nm
Coupling with L shortened by two Debye lengths: 0.11244 V/V
Electron density at barrier, Fermi level at source band edge: 4.82e+14 cm^-3
Potential shift by that density: 10.07 uV
Coupling averaged over lowest film state: 0.08861 V/V
Barrier quantum hbar*omega: 55.94 meV; kT: 25.85 meV
Current factor from tunnelling, parabolic top: 1.225
Largest potential drop: 1.00 V; Si gap: 1.12 eV
Centre swing at 300 K, 360 K: 72.99, 87.59 mV/decade
all assertions hold
```
